# Temperature Limit for Inhibitor Loss During a Purge in Area-Selective Deposition: verification in Python

```python
"""
Result under test: for first-order desorption at constant temperature T,
the fraction lost in a purge of duration t is at most f if and only if
    T <= T_max = E / (kB * ln(nu * t / (-ln(1 - f)))).
E: desorption barrier, nu: prefactor, kB: Boltzmann constant.
For E = 1.5 eV, nu = 1e13 1/s, t = 10 s, f = 0.01, T_max is about 473 K.
The independent road integrates the rate equation numerically and searches
for the temperature at which the computed loss equals f.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

KB_EV = constants.k / constants.e
BARRIER = 1.5        # eV
PREFACTOR = 1.0e13   # 1/s
PURGE = 10.0         # s
MAX_LOSS = 0.01


def formula_limit(barrier=BARRIER, prefactor=PREFACTOR, purge=PURGE):
    """Closed formula for the highest allowed temperature in K."""
    return barrier / (KB_EV * np.log(prefactor * purge / -np.log1p(-MAX_LOSS)))


def integrated_loss(temperature, barrier=BARRIER, prefactor=PREFACTOR,
                    purge=PURGE, start=1.0, order=1, repulsion=0.0,
                    return_probability=0.0):
    """Lost fraction from numerical integration of the rate equation."""
    def slope(_, coverage):
        local_barrier = barrier - repulsion * coverage
        rate = prefactor * np.exp(-local_barrier / (KB_EV * temperature))
        return -(1.0 - return_probability) * rate * coverage**order

    solution = solve_ivp(slope, (0.0, purge), [start], method="LSODA",
                         rtol=1e-10, atol=1e-13)
    assert solution.success
    return 1.0 - solution.y[0, -1] / start


def searched_limit(**changes):
    """Temperature in K at which the integrated loss equals the allowed loss."""
    return brentq(lambda temp: integrated_loss(temp, **changes) - MAX_LOSS,
                  350.0, 600.0, xtol=1e-7)


def spread_loss(temperature, sigma):
    """Mean loss for a Gaussian distribution of barriers, by quadrature."""
    def integrand(z):
        rate = PREFACTOR * np.exp(-(BARRIER + sigma * z) / (KB_EV * temperature))
        weight = np.exp(-0.5 * z**2) / np.sqrt(2.0 * np.pi)
        return -np.expm1(-rate * PURGE) * weight
    return quad(integrand, -8.0, 8.0, epsabs=1e-12, epsrel=1e-9, limit=200)[0]


# Main result: closed formula against integration and root search.
t_max = formula_limit()
t_search = searched_limit()
assert abs(t_max - t_search) < 1e-3   # integration error is far below 1 mK
assert round(t_search) == 473

# The loss rises with temperature and crosses the allowed value only once.
grid = np.arange(400.0, 561.0, 10.0)
grid_losses = np.array([integrated_loss(temp) for temp in grid])
assert np.all(np.diff(grid_losses) > 0.0)
assert np.array_equal(grid_losses <= MAX_LOSS, grid <= t_max)

# First order: lost fraction independent of starting coverage; second order: not.
loss_full = integrated_loss(t_max, start=1.0)
loss_part = integrated_loss(t_max, start=0.3)
second_full = integrated_loss(t_max, start=1.0, order=2)
second_part = integrated_loss(t_max, start=0.3, order=2)
assert abs(loss_full - loss_part) < 1e-7
assert second_part < 0.5 * second_full

# Proportionality to the barrier, and the temperature step for a factor e.
t_higher_barrier = searched_limit(barrier=1.6)
assert abs(t_higher_barrier / t_search - 1.6 / 1.5) < 1e-5
e_fold_step = KB_EV * t_max**2 / BARRIER
log_slope = (np.log(integrated_loss(t_max + 0.1))
             - np.log(integrated_loss(t_max - 0.1))) / 0.2
# The loss is kt only to first order, which leaves a difference of about f/2.
assert abs(log_slope * e_fold_step - 1.0) < 0.01

# Shortcut that replaces -ln(1-f) by f.
t_shortcut = BARRIER / (KB_EV * np.log(PREFACTOR * PURGE / MAX_LOSS))
assert 0.0 < t_search - t_shortcut < 0.1

# Neglected effects, each changed alone.
t_prefactor = searched_limit(prefactor=1.0e15)
assert abs(t_prefactor - formula_limit(prefactor=1.0e15)) < 1e-3

SIGMA = 0.05         # eV
loss_spread = spread_loss(t_max, SIGMA)
t_spread = brentq(lambda temp: spread_loss(temp, SIGMA) - MAX_LOSS, 400.0, 500.0)
rate_factor = np.exp(0.5 * (SIGMA / (KB_EV * t_max))**2)
small_loss_estimate = -np.log1p(-MAX_LOSS) * rate_factor
# The estimate is linear in the rate, so it lies somewhat above the true loss.
assert 0.9 * small_loss_estimate < loss_spread < small_loss_estimate

REPULSION = 0.10     # eV at full coverage
t_repulsion = searched_limit(repulsion=REPULSION)
assert (formula_limit(barrier=BARRIER - REPULSION) < t_repulsion
        < formula_limit(barrier=BARRIER - REPULSION * (1.0 - MAX_LOSS)))

RETURN = 0.5
t_return = searched_limit(return_probability=RETURN)
assert t_return > t_search

HOT_OFFSET = 5.0     # K
loss_hot = integrated_loss(t_max + HOT_OFFSET)

PURGES = 10
remaining = 1.0
for _ in range(PURGES):
    remaining *= 1.0 - integrated_loss(t_max, start=remaining)
loss_many = 1.0 - remaining
assert abs(loss_many - integrated_loss(t_max, purge=PURGES * PURGE)) < 1e-6
t_many = searched_limit(purge=PURGES * PURGE)

exponent_limit = -np.log1p(-MAX_LOSS)
rate_limit = exponent_limit / PURGE
print(f"Barrier E: {BARRIER:.2f} eV")
print(f"Prefactor nu: {PREFACTOR:.1e} 1/s")
print(f"Purge time t: {PURGE:.1f} s")
print(f"Allowed loss f: {100 * MAX_LOSS:.2f} %")
print(f"Boltzmann constant: {KB_EV:.6e} eV/K")
print(f"Largest allowed k*t = -ln(1-f): {exponent_limit:.7f} (no unit)")
print(f"Largest allowed rate constant: {rate_limit:.5e} 1/s")
print(f"Mean residence time at the limit: {1 / rate_limit:.1f} s")
print(f"Product nu*t: {PREFACTOR * PURGE:.1e} (no unit)")
print(f"Logarithm L: {np.log(PREFACTOR * PURGE / exponent_limit):.4f} (no unit)")
print(f"Temperature limit, formula: {t_max:.2f} K")
print(f"Temperature limit, integration and search: {t_search:.2f} K")
print(f"Temperature limit in Celsius: {t_max - constants.zero_Celsius:.1f} C")
print(f"Temperature limit with -ln(1-f) replaced by f: {t_shortcut:.2f} K")
print(f"Thermal energy kB*T at the limit: {KB_EV * t_max:.5f} eV")
for temp in (423.0, 448.0, 472.0, 473.0, 498.0, 523.0):
    print(f"Loss in one purge at {temp:.0f} K: {100 * integrated_loss(temp):.4f} %")
print(f"Temperature step for a factor e in small loss: {e_fold_step:.2f} K")
print(f"Limit for a barrier of 1.60 eV: {t_higher_barrier:.2f} K")
print(f"First-order loss at limit, start coverage 1.0: {100 * loss_full:.4f} %")
print(f"First-order loss at limit, start coverage 0.3: {100 * loss_part:.4f} %")
print(f"Second-order loss, same k, start coverage 1.0: {100 * second_full:.4f} %")
print(f"Second-order loss, same k, start coverage 0.3: {100 * second_part:.4f} %")
print("Neglected effects, each changed alone:")
print(f"kB*T/h at the limit: {constants.k * t_max / constants.h:.3e} 1/s")
print(f"Limit for prefactor 1e15 1/s: {t_prefactor:.1f} K")
print(f"Barrier spread, standard deviation: {SIGMA:.2f} eV")
print(f"Mean rate factor from spread: {rate_factor:.2f} (no unit)")
print(f"Loss with spread at the original limit: {100 * loss_spread:.2f} %")
print(f"Limit with barrier spread: {t_spread:.1f} K")
print(f"Barrier lowering at full coverage: {REPULSION:.2f} eV")
print(f"Limit with this repulsion: {t_repulsion:.1f} K")
print(f"Return probability of desorbed molecules: {RETURN:.2f} (no unit)")
print(f"Limit with return to the surface: {t_return:.1f} K")
print(f"Loss for a wafer {HOT_OFFSET:.0f} K above the limit: {100 * loss_hot:.2f} %")
print(f"Loss after {PURGES} purges at the limit, no new dose: {100 * loss_many:.2f} %")
print(f"Limit for 1 % total loss over {PURGES} purges: {t_many:.1f} K")
print("finished without a failed check")
```

Running it gives:

```
Barrier E: 1.50 eV
Prefactor nu: 1.0e+13 1/s
Purge time t: 10.0 s
Allowed loss f: 1.00 %
Boltzmann constant: 8.617333e-05 eV/K
Largest allowed k*t = -ln(1-f): 0.0100503 (no unit)
Largest allowed rate constant: 1.00503e-03 1/s
Mean residence time at the limit: 995.0 s
Product nu*t: 1.0e+14 (no unit)
Logarithm L: 36.8363 (no unit)
Temperature limit, formula: 472.54 K
Temperature limit, integration and search: 472.54 K
Temperature limit in Celsius: 199.4 C
Temperature limit with -ln(1-f) replaced by f: 472.48 K
Thermal energy kB*T at the limit: 0.04072 eV
Loss in one purge at 423 K: 0.0134 %
Loss in one purge at 448 K: 0.1335 %
Loss in one purge at 472 K: 0.9587 %
Loss in one purge at 473 K: 1.0360 %
Loss in one purge at 498 K: 6.3926 %
Loss in one purge at 523 K: 29.6165 %
Temperature step for a factor e in small loss: 12.83 K
Limit for a barrier of 1.60 eV: 504.05 K
First-order loss at limit, start coverage 1.0: 1.0000 %
First-order loss at limit, start coverage 0.3: 1.0000 %
Second-order loss, same k, start coverage 1.0: 0.9950 %
Second-order loss, same k, start coverage 0.3: 0.3006 %
Neglected effects, each changed alone:
kB*T/h at the limit: 9.846e+12 1/s
Limit for prefactor 1e15 1/s: 420.0 K
Barrier spread, standard deviation: 0.05 eV
Mean rate factor from spread: 2.13 (no unit)
Loss with spread at the original limit: 2.04 %
Limit with barrier spread: 462.9 K
Barrier lowering at full coverage: 0.10 eV
Limit with this repulsion: 441.2 K
Return probability of desorbed molecules: 0.50 (no unit)
Limit with return to the surface: 481.6 K
Loss for a wafer 5 K above the limit: 1.47 %
Loss after 10 purges at the limit, no new dose: 9.56 %
Limit for 1 % total loss over 10 purges: 444.7 K
finished without a failed check
```
